Q: Why does a Weyl node need a finite disorder strength before it fills in, and is the critical density of states √|E| or |E|?

I model a Dirac point of Cd₃As₂ as two isotropic Weyl copies in a random potential. The self-consistent Born approximation (SCBA) gives me a threshold and √|E|, but the 2+ε expansion gives z = 3/2 and |E|. Which scales control this, and what sizes follow?

A: The threshold follows from dimensions plus one integral. The two powers belong to two approximations with different dynamical exponents z.

CONVENTIONS

Each copy has H = ±ħv σ·k + V(r), with zero mean and ⟨V(r)V(r′)⟩ = g δ(r−r′). V is scalar and does not mix the copies. Momenta obey k < k_c. Σ is the retarded self-energy, Γ = −Im Σ, and Z = E − Σ, so Im Z ≥ 0. "Semimetal" means zero density of states at E = 0.

DIMENSIONS

g is energy² × length³ and ħv is energy × length. Without a cutoff, g/(ħv)² is a length, so no dimensionless threshold can be formed. With k_c there is one combination, g k_c/(ħv)², and one energy, E_c = ħv k_c.

THE EQUATION

SCBA sets Σ = g ∫d³k/(2π)³ (Z ∓ ħv σ·k)⁻¹. The part odd in k integrates to zero, leaving

Σ = (gZ/2π²) ∫₀^k_c k² dk / (Z² − ħ²v²k²).

Define g_c = 2π²ħ²v²/k_c, u = g/g_c, ζ = Z/E_c and e = E/E_c. Then

e = ζ [1 − u + u ζ artanh(1/ζ)].

Both copies give the same equation, so g_c is unchanged by the doubling. The trace of the Green's function gives ρ = 2Γ/(πg) per copy, hence ρ = 4Γ/(πg) per Dirac point.

ZERO ENERGY

Put ζ = ix with x = Γ/E_c. A nonzero Γ requires

x arctan(1/x) = 1 − g_c/g.

The left side rises from 0 to 1, so a solution exists for g > g_c and none for g < g_c. Above g_c the root Γ = 0 is rejected: continued to small E it gives Im ζ ≈ πu e²/[2(1−u)³] < 0, which is not retarded.

• Just above threshold, with δ = 1 − g_c/g ≪ 1: arctan(1/x) ≈ π/2 − x, so
Γ ≈ E_c [(2/π)δ + (8/π³)δ²].

• Strong disorder, u ≫ 1: x arctan(1/x) ≈ 1 − 1/(3x²) + 1/(5x⁴), so
Γ ≈ E_c √(u/3) [1 − 9/(10u)].
The leading term is √(g k_c³/6π²), and v has dropped out.

• I place the crossover at Γ = E_c, which gives g/g_c = 1/(1 − π/4) = 4.66.

Doubling v multiplies g_c by 4; doubling k_c halves it. At fixed g, small v or large k_c therefore leads to the strong-disorder regime.

FINITE ENERGY

For |ζ| ≪ 1, artanh(1/ζ) ≈ −iπ/2 + ζ. Near threshold, keep terms through ζ²:

ζ = i [√((1−u)² − 2πiu e) − (1−u)] / (πu).

The linear and quadratic terms of e, (1−u)ζ and −(iπu/2)ζ², are equal in magnitude when |ζ| = 2|1−u|/(πu). Their common magnitude there, times E_c, defines the crossover scale

E* = (2/π) E_c (1−u)²/u.

Take E > 0; negative energies follow from Z(−E) = −Z(E)*.

• g < g_c, E ≪ E*: Z ≈ E/(1−u) and Γ ≈ πuE²/[2E_c(1−u)³]. Thus ρ is the clean E² law times (1−u)⁻³, or 1 + 3u for weak disorder.

• g > g_c, E ≪ E*: Γ ≈ (2/π)E_c(u−1)/u + πuE²/[2E_c(u−1)³]. The node has filled in.

• E* ≪ E ≪ E_c: Γ ≈ E_c[√(e/(πu)) − (1−u)/(πu)].

• At g_c: Z ≈ E_c[(1+i)√(e/π) + 2e/π²]. The correction is real, so it leaves the √E law for Γ and ρ unchanged at that order.

√|E| OR |E|?

If length scales as |E|^(−1/z), states per volume scale as |E|^(d/z), so ρ ∝ |E|^(d/z−1). SCBA has E ∝ Z² at g_c, hence z = 2 and ρ ∝ √|E| in d = 3. The one-loop 2+ε result z = 1 + ε/2, continued to ε = 1, gives z = 3/2 and ρ ∝ |E|. Reducing |E| fourfold halves ρ in the first case and quarters it in the second.

NUMBERS

I assume ħv = 0.6 eV nm and k_c = 0.5 nm⁻¹; these are model parameters, not measured Cd₃As₂ values. They give E_c = 0.300 eV and g_c = 14.2 eV² nm³.

To picture g_c, average V over a cube of side π/k_c. Its variance is g(k_c/π)³, so the rms value at threshold is √(2/π) E_c = 0.239 eV.

Zero-energy Γ from the full equation:
g/g_c = 1.1: 18.1 meV (two-term threshold law: 18.0 meV)
g/g_c = 10: 498 meV (two-term strong-disorder law: 498 meV)

At g/g_c = 1.1, ρ(0) = 0.00147 eV⁻¹ nm⁻³ per Dirac point, and E* = 1.74 meV. At g_c and E = 10 meV, the leading law gives Γ = 30.9 meV, larger than E itself.

So in SCBA the node fills in above g_c, with √|E| at the threshold; the |E| law comes from replacing z = 2 by the one-loop z = 3/2.